DIFFUSION COUPLE OF TWO MEDIA WITH A PARTITION COEFFICIENT

1. Statement

A solute diffuses from medium 1, which fills x < 0, into medium 2, which fills x > 0. An example is a dopant passing from a doped oxide into a silicon crystal. At t = 0 the concentration is c0 throughout medium 1 and zero throughout medium 2. For t > 0 the two sides of the interface obey c2 = m c1, and the flux is continuous there. With

r = √(D2/D1)

the interface concentrations are constant in time:

c1(0) = c0/(1 + m r)
c2(0) = m c0/(1 + m r)

The profiles are

c1(x,t) = c0 − [c0 − c1(0)] erfc(−x/(2√(D1 t))),  x < 0
c2(x,t) = c2(0) erfc(x/(2√(D2 t))),  x > 0

The flux through the interface and the amount transferred per unit area up to time t are

J(0,t) = c2(0) √(D2/(πt))
Q(t) = 2 c2(0) √(D2 t/π)

2. Conventions and premises

Concentrations are numbers of solute atoms per volume. The flux J = −D ∂c/∂x is positive towards +x. The complementary error function is erfc y = (2/√π) ∫ exp(−u²) du, taken from y to ∞, and erf y = 1 − erfc y.

Both media are half-infinite, and the interface stays at x = 0. D1, D2 and m are positive constants. There is no drift, reaction or trapping, and the interface stores no solute. In each medium, therefore,

∂ci/∂t = Di ∂²ci/∂x²,  i = 1, 2

and at x = 0

c2 = m c1,  D1 ∂c1/∂x = D2 ∂c2/∂x.

The partition condition expresses local equilibrium. Let the chemical potential of the solute be μ° + kB T ln(γi ci/c°), with the same μ° and c° in both media and constant activity coefficients γi. Equal potentials at the interface then require γ1 c1 = γ2 c2, so m = γ1/γ2.

3. Consequences

If m r tends to zero, c1(0) tends to c0: the source side of the interface keeps its initial concentration. If m grows without bound at fixed r, c1(0) tends to zero and c2(0) tends to c0 √(D1/D2). The uptake is then limited by supply from medium 1.

The difference

c2(0) − c0 = c0 [m(1 − r) − 1]/(1 + m r)

shows that medium 2 can become more concentrated at the interface than the source was initially. This happens when m(1 − r) > 1, which requires D2 < D1.

4. Worked example: doped oxide on silicon

Take a model oxide with initial dopant concentration c0 = 10¹⁸ cm⁻³ on a model silicon crystal, annealed for 1800 s. The assumed parameters are D1 = 2 × 10⁻¹⁵ cm²/s in the oxide, D2 = 10⁻¹⁴ cm²/s in the silicon and m = 3. Both media are treated as half-infinite.

Then r = 2.24, and the interface concentrations are

oxide side: c1(0) = 1.30 × 10¹⁷ cm⁻³
silicon side: c2(0) = 3.89 × 10¹⁷ cm⁻³

The lengths 2√(Di t) are 37.9 nm in the oxide and 84.9 nm in the silicon. The transferred dose is Q = 1.86 × 10¹² cm⁻².

Let the silicon also contain a uniform background of the opposite dopant type, at 10¹⁶ cm⁻³. The two dopant concentrations are equal at the depth xj that satisfies c2(0) erfc(xj/(2√(D2 t))) = cB, where cB is the background concentration. This gives xj = 134 nm in the model.

5. First derivation: uniqueness, scaling and an ordinary differential equation

Step 1. The solution is unique.
Consider solutions whose deviations from the initial concentrations are square-integrable over each medium, with these integrals tending to zero as t → 0. Let the products of deviation and flux vanish far from the interface. Suppose two such solutions exist, and let u1 and u2 be their differences in the two media. Define

E = (m/2) ∫ u1² dx over x < 0, plus (1/2) ∫ u2² dx over x > 0.

Differentiate E, insert the diffusion equations and integrate by parts:

dE/dt = [m u1 D1 ∂u1/∂x − u2 D2 ∂u2/∂x] at x = 0
  − m D1 ∫ (∂u1/∂x)² dx − D2 ∫ (∂u2/∂x)² dx

The differences obey the same interface conditions. Writing g for the common value of D1 ∂u1/∂x and D2 ∂u2/∂x, the bracket equals g(m u1 − u2) = 0. Hence dE/dt ≤ 0. Since E is never negative and starts from zero, it remains zero, and the two solutions coincide.

Step 2. The solution depends on x/√t.
For any number λ > 0, replace ci(x,t) by ci(λx, λ²t). Both sides of each diffusion equation acquire the factor λ². Both interface fluxes acquire the factor λ, while the partition condition and the initial values are unchanged. The scaled functions therefore solve the same problem, and by step 1

ci(λx, λ²t) = ci(x,t).

Choose λ = √(t0/t) with a fixed time t0. Then ci(x,t) = ci(x√(t0/t), t0), which is a function of x/√t alone. At x = 0 the right-hand side does not depend on t, so each interface concentration is constant.

Step 3. The profiles follow.
Write ci = fi(η), with η = x/(2√(Di t)). Then

∂ci/∂t = −η fi′/(2t),  ∂²ci/∂x² = fi″/(4 Di t)

and the diffusion equation becomes

fi″ + 2η fi′ = 0.

Thus fi′ is proportional to exp(−η²), and fi is a constant plus a multiple of erf η. As t → 0 at fixed x, η tends to −∞ in medium 1 and to +∞ in medium 2. The initial conditions therefore require f1(−∞) = c0 and f2(∞) = 0. Together with the interface values they give

f1 = c0 − [c0 − c1(0)] erfc(−η)
f2 = c2(0) erfc η.

Step 4. The interface values follow.
Differentiating the profiles at x = 0 gives the fluxes

medium 1: J = [c0 − c1(0)] √(D1/(πt))
medium 2: J = c2(0) √(D2/(πt)).

Both contain the same factor 1/√t, so their equality reduces to

c0 − c1(0) = r c2(0).

Inserting c2(0) = m c1(0) gives c1(0)(1 + m r) = c0, which is the stated result. The functions found satisfy all the conditions of the problem, so the solution also exists. Integrating the flux from 0 to t gives Q(t). ∎

6. Second derivation: Laplace transformation in time

Step 1. Transform the equations.
Let w = c0 − c1 be the depletion of medium 1. Both w and c2 vanish at t = 0. For p > 0 define

W(x,p) = ∫ exp(−pt) w(x,t) dt
C(x,p) = ∫ exp(−pt) c2(x,t) dt

with t running from 0 to ∞. The diffusion equations become

p W = D1 ∂²W/∂x²,  p C = D2 ∂²C/∂x².

Bounded concentrations have transforms bounded in x at each p. This excludes the exponentials that grow away from the interface, leaving

W = A exp(x√(p/D1)),  x < 0
C = B exp(−x√(p/D2)),  x > 0

where A and B may depend on p.

Step 2. Apply the interface conditions.
The transform of the constant c0 is c0/p, so the partition condition reads

B = m(c0/p − A).

In medium 1 the flux is +D1 ∂w/∂x, with transform A√(D1 p) at the interface. In medium 2 the transform is B√(D2 p). Equal fluxes require A = r B, and therefore

B = (1/p) m c0/(1 + m r)
A = (1/p) m r c0/(1 + m r).

B is the transform of the concentration on the medium 2 side of the interface. Since 1/p is the transform of 1, that concentration is constant and equals m c0/(1 + m r). Dividing by m gives c1(0).

Step 3. Invert the profiles.
What remains is to identify the function whose transform is exp(−k√p)/p, with k = |x|/√Di. Start from

I(b) = ∫ exp(−v² − b²/v²) dv,  v from 0 to ∞, b > 0.

Differentiation gives dI/db = −2b ∫ v⁻² exp(−v² − b²/v²) dv. The substitution v = b/u turns the right-hand side into −2I. As b → 0, I tends to √π/2, so

I(b) = (√π/2) exp(−2b).

Now transform erfc(k/(2√t)). Integration by parts in t gives

∫ exp(−pt) erfc(k/(2√t)) dt = (1/p) ∫ exp(−pt) [k/(2√π t^(3/2))] exp(−k²/(4t)) dt.

With v = k/(2√t), the right-hand side becomes (1/p)(2/√π) I(k√p/2) = exp(−k√p)/p. A continuous function is determined by its Laplace transform, so

w = [m r c0/(1 + m r)] erfc(−x/(2√(D1 t)))
c2 = [m c0/(1 + m r)] erfc(x/(2√(D2 t))).

Because m r c0/(1 + m r) = c0 − c1(0), these are the stated profiles. ∎

7. What each route assumes

Both routes use all the premises of section 2.

The first route works in the class of solutions named in its step 1. It also needs a problem that is unchanged when x is multiplied by λ and t by λ². An interface resistance, expressed by J = κ(c1 − c2/m) with constant κ, breaks this condition: scaling multiplies the left side by λ and leaves the right side unchanged. Constancy of the interface values is derived from the scaling, before the profiles are known.

The second route assumes bounded concentrations, interface fluxes that possess Laplace transforms, and limits at x = 0 that may be taken under the time integral. It relies on linear equations with constant coefficients. It does not require scale invariance, and constancy of the interface values appears through the factor 1/p.

A medium 1 of finite thickness L with a sealed outer face shows the difference. The length L breaks the scaling used in the first route. In the second, W becomes proportional to cosh((x + L)√(p/D1)), the flux condition becomes A tanh(L√(p/D1)) = r B, and

B = (m c0/p)/[1 + m r/tanh(L√(p/D1))].

This is no longer a constant divided by p, so the interface concentration varies with time.